# Forces and stress in an insulator at fixed field or fixed displacement: verification in Python

```python
# Forces and stress of a periodic insulator at fixed field (Gaussian units; numbers in
# atomic units hbar=m=e=1). Rows of A: lattice vectors a_i; rows of B: b_i, b_i.a_j=delta.
# ebar_i=a_i.E, p_i=Om b_i.P, d_i=Om b_i.D/4pi; strain a_mu -> a_mu+eta_mu,nu a_nu.
# U=E0+Om|D-4piP|^2/8pi (fixed d), F=E0-ebar.p-Om E^2/8pi (fixed ebar).
# Under test: f=f0+Z e E; sigma=sigma0+(2 E E - delta E^2)/8pi in both ensembles;
# fixed Cartesian E adds -E_mu D_nu/4pi, fixed Cartesian D adds (delta E.D-E_mu D_nu)/4pi;
# curvature U''-F''=d' C^-1 d', C=dd/debar. Model: one doubly occupied band of independent
# electrons in Gaussian wells, plane waves, discretized Berry phase, Born-Mayer repulsion.
# Independent road: finite differences of fully re-minimized energies; for the curvatures,
# finite differences of the analytic force and stress in re-minimized states.
import numpy as np, itertools
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
pi = np.pi
GPA = pc['Hartree energy'][0]/pc['Bohr radius'][0]**3/1e9
VPM = pc['atomic unit of electric field'][0]
A0 = np.array([[6., 0, 0], [1., 6.5, 0], [0.5, 1., 7.]])
tau0 = np.array([[0., 0, 0], [0.5, 0.45, 0.6]])
Z = np.array([1., 1.]); V0 = np.array([2.0, 0.8]); wid = np.array([1.2, 1.0])
ABM, RHO = 50.0, 0.6
eb0 = np.array([0.010, -0.015, 0.030])
N, npw, h = 4, 70, 1e-4
cube = lambda n: np.array(list(itertools.product(range(-n, n+1), repeat=3)))
kint = np.array(list(itertools.product(range(N), repeat=3))); nk = len(kint)
kred = (kint+0.5)/N-0.5
cand = cube(4); B0 = np.linalg.inv(A0).T
G = np.array([cand[np.argsort((((k+cand)@B0)**2).sum(1))[:npw]] for k in kred])
Qint = cube(8); images = cube(4)
didx = (G[:, :, None, :]-G[:, None, :, :]+8)@np.array([289, 17, 1])
st = np.array([121, 11, 1])
look = np.full((nk, 11**3), npw)
for k in range(nk):
    look[k, (G[k]+5)@st] = np.arange(npw)
nbr = {}
for i in range(3):
    for sg in (1, -1):
        kn = kint.copy(); kn[:, i] += sg
        Gs = G.copy(); Gs[:, :, i] += (kn[:, i]//N)[:, None]
        kw = (kn % N)@np.array([N*N, N, 1])
        nbr[i, sg] = kw[:, None]*(npw+1)+look[kw[:, None], (Gs+5)@st]
dg = np.arange(npw)

def hamiltonian(A, tau):
    B = np.linalg.inv(A).T; Om = np.linalg.det(A)
    q = 2*pi*(kred[:, None, :]+G)@B; Q = 2*pi*Qint@B; Q2 = (Q**2).sum(1)
    Vk = np.array([-V0[a]*(2*pi*wid[a]**2)**1.5/Om*np.exp(-Q2*wid[a]**2/2)
                   * np.exp(-2j*pi*(Qint@tau[a])) for a in range(2)])
    H = Vk.sum(0)[didx]
    H[:, dg, dg] += 0.5*(q**2).sum(2)
    return B, Om, q, Q, Vk, H

ev, vec = np.linalg.eigh(hamiltonian(A0, tau0)[-1])
gap = ev[:, 1].min()-ev[:, 0].max()
assert gap > N*abs(eb0).max()
prec = np.matmul(vec[:, :, 1:]/(ev[:, None, 1:]-ev[:, None, :1]),
                 vec[:, :, 1:].conj().transpose(0, 2, 1))
mv = lambda M, x: np.matmul(M, x[:, :, None])[:, :, 0]

def solve(A, tau, mode, target, c):
    B, Om, q, Q, Vk, H = hamiltonian(A, tau)
    eb = None
    for it in range(300):
        pad = np.concatenate([c, np.zeros((nk, 1))], 1).ravel()
        s = np.zeros(3); grad = []
        for i in range(3):
            cp, cm = pad[nbr[i, 1]], pad[nbr[i, -1]]
            Sp, Sm = (c.conj()*cp).sum(1), (c.conj()*cm).sum(1)
            s[i] = -np.angle(Sp.reshape(N, N, N).prod(axis=i)).mean()/(2*pi)
            grad.append(1j*N/(4*pi)*(cp/Sp[:, None]-cm/Sm[:, None]))
        p = Z@tau-2*s
        true = target if mode == 'e' else 4*pi/Om*(A@A.T@(target-p))
        eb = true if eb is None else eb+0.8*(true-eb)
        Hc = mv(H, c); lam = (c.conj()*Hc).sum(1).real
        res = Hc-lam[:, None]*c+sum(eb[i]*grad[i] for i in range(3))
        if abs(res).max() < 1e-12 and abs(eb-true).max() < 1e-13:
            break
        c = c-mv(prec, res); c = c/np.linalg.norm(c, axis=1)[:, None]
    else:
        raise AssertionError('no convergence')
    E = B.T@true; d = p+Om*(B@E)/(4*pi); P = A.T@p/Om
    r = (tau[1]-tau[0]+images)@A; rr = np.linalg.norm(r, axis=1)
    phi = ABM*np.exp(-rr/RHO); dphi = -phi/RHO
    E0 = 2/nk*lam.sum()+phi.sum(); vac = Om*(E@E)/(8*pi)
    o = (c.conj()[:, :, None]*c[:, None, :]).ravel(); fl = didx.ravel()
    n = 2/nk*(np.bincount(fl, o.real, len(Qint))+1j*np.bincount(fl, o.imag, len(Qint)))
    fp = (dphi/rr)@r
    f0 = np.array([(1j*(n*Vk[a])@Q).real for a in range(2)])+np.array([fp, -fp])
    q2 = q.reshape(-1, 3)
    s0 = -2/nk*(q2.T*(abs(c)**2).ravel())@q2+(r.T*(dphi/rr))@r
    for a in range(2):
        w = (n*Vk[a]).real
        s0 = s0-np.eye(3)*w.sum()+wid[a]**2*(Q.T*w)@Q
    sM = (2*np.outer(E, E)-np.eye(3)*(E@E))/(8*pi)
    return dict(c=c, s=s, p=p, d=d, eb=true, E=E, P=P, D=E+4*pi*P, Om=Om, E0=E0,
                U=E0+vac, F=E0-true@p-vac, Fnv=E0-true@p, f0=f0, f=f0+np.outer(Z, E),
                s0=s0/Om, sM=sM, sig=s0/Om+sM)

R = solve(A0, tau0, 'e', eb0, vec[:, :, 0].copy())
Rd = solve(A0, tau0, 'd', R['d'], vec[:, :, 0].copy())
Om, E, D, P, d0, c0 = R['Om'], R['E'], R['D'], R['P'], R['d'], R['c']
assert abs(Rd['eb']-eb0).max() < 1e-10 and abs(Rd['U']-R['F']-eb0@d0) < 1e-11
assert abs(D@np.cross(A0[1], A0[2])-4*pi*d0[0]) < 1e-12
assert abs(R['f0'].sum(0)+2*E).max() < 1e-10

def strained(m, n_, x):
    eta = np.zeros((3, 3)); eta[m, n_] = x
    return A0@(np.eye(3)+eta).T

def run(kind, A, tau, ref):
    if kind == 'ebar': return solve(A, tau, 'e', ref['eb'], c0)
    if kind == 'Ecart': return solve(A, tau, 'e', A@ref['E'], c0)
    if kind == 'd': return solve(A, tau, 'd', ref['d'], c0)
    return solve(A, tau, 'd', np.linalg.det(A)*np.linalg.inv(A).T@ref['D']/(4*pi), c0)

key = dict(ebar='F', Ecart='F', d='U', Dcart='U')
fd = {k: np.zeros((3, 3)) for k in list(key)+['nv']}
dd_eta = np.zeros((3, 3, 3)); czz = {}
for m in range(3):
    for n_ in range(3):
        for k in key:
            a, b = (run(k, strained(m, n_, x), tau0, R) for x in (h, -h))
            fd[k][m, n_] = (a[key[k]]-b[key[k]])/(2*h*Om)
            if k == 'ebar':
                fd['nv'][m, n_] = (a['Fnv']-b['Fnv'])/(2*h*Om)
                dd_eta[:, m, n_] = (a['d']-b['d'])/(2*h)
            if m == n_ == 2:
                czz[k] = (a['Om']*a['sig'][2, 2]/(1+h)-b['Om']*b['sig'][2, 2]/(1-h))/(2*h)
tol = 2e-9   # central-difference error ~ h^2 U'''/(6 Om)
extraE = lambda x: -np.outer(x['E'], x['D'])/(4*pi)
extraD = lambda x: extraE(x)+np.eye(3)*(x['E']@x['D'])/(4*pi)
assert abs(R['sM']).min() > 10*tol
assert abs(fd['d']-R['sig']).max() < tol and abs(fd['ebar']-R['sig']).max() < tol
assert abs(fd['nv']-R['s0']).max() < tol
assert abs(fd['Ecart']-R['sig']-extraE(R)).max() < tol
assert abs(fd['Dcart']-R['sig']-extraD(R)).max() < tol
torque = np.cross(E, P)
for k in ('Ecart', 'Dcart'):
    t = fd[k]
    asym = np.array([t[1, 2]-t[2, 1], t[2, 0]-t[0, 2], t[0, 1]-t[1, 0]])
    assert abs(asym+torque).max() < 2*tol and abs(asym).max() > 1e3*tol

ffd = {k: np.zeros((2, 3)) for k in ('ebar', 'd')}; Kzz = {}
for at in range(2):
    for m in range(3):
        for k in ffd:
            out = []
            for x in (h, -h):
                t = tau0.copy(); t[at] += x*B0[:, m]; out.append(run(k, A0, t, R))
            ffd[k][at, m] = -(out[0][key[k]]-out[1][key[k]])/(2*h)
            if at == 1 and m == 2:
                Kzz[k] = -(out[0]['f'][1, 2]-out[1]['f'][1, 2])/(2*h)
                if k == 'ebar': dd_x = (out[0]['d']-out[1]['d'])/(2*h)
for k in ffd:
    assert abs(ffd[k]-R['f']).max() < 1e-8

tau1 = tau0.copy(); tau1[1, 0] -= 1
R1 = solve(A0, tau1, 'd', d0-np.array([Z[1], 0, 0]), c0)
assert abs(R1['U']-R['U']) < 1e-10 and abs(R1['eb']-eb0).max() < 1e-10
br = {}
for k in ('d', 'Dcart'):
    for m, n_ in ((1, 1), (0, 1), (1, 0)):
        a, b = (run(k, strained(m, n_, x), tau1, R1) for x in (h, -h))
        br[k, m, n_] = (a['U']-b['U'])/(2*h*Om)
        ex = extraD(R1)[m, n_] if k == 'Dcart' else 0.0
        assert abs(br[k, m, n_]-R['sig'][m, n_]-ex) < tol
assert abs(br['Dcart', 1, 0]-fd['Dcart'][1, 0]) > 1e3*tol

C = np.zeros((3, 3))
for j in range(3):
    a, b = (solve(A0, tau0, 'e', eb0+x*np.eye(3)[j], c0) for x in (h, -h))
    C[:, j] = (a['d']-b['d'])/(2*h)
    assert abs((a['F']-b['F'])/(2*h)+d0[j]) < 1e-7
    assert abs(Om*(a['sig']-b['sig'])/(2*h)+dd_eta[j]).max() < 1e-6
assert abs(C-C.T).max() < 1e-7
eps = 4*pi/Om*A0.T@C@A0; Zs = A0.T@dd_x
assert np.linalg.eigvalsh((eps+eps.T)/2).min() > 1
dK = 4*pi/Om*Zs@np.linalg.solve(eps, Zs)
dC = dd_eta[:, 2, 2]@np.linalg.solve(C, dd_eta[:, 2, 2])
assert abs(Kzz['d']-Kzz['ebar']-dK) < 1e-4*dK
assert abs(czz['d']-czz['ebar']-dC) < 2e-3*dC

qv, La, Lc = 0.02, 6.0, 7.0   # empty cell between plates carrying +-qv per cell face
Uvac = lambda c_: 2*pi/(La*La*c_)*c_**2*qv**2
svac = (Uvac(Lc*(1+h))-Uvac(Lc*(1-h)))/(2*h*La*La*Lc)
sf = qv/La**2
pull = sf*quad(lambda x: sf*Lc*2*pi*x/(x*x+Lc*Lc)**1.5, 0, np.inf)[0]
assert abs(svac/pull-1) < 1e-7

def pr(label, x, f='%.5f'):
    print(label+': '+' '.join(f % y for y in np.atleast_1d(x)))
vg = lambda t: [t[0, 0], t[1, 1], t[2, 2], t[1, 2], t[0, 2], t[0, 1]]
pr('a1,a2,a3 (bohr)', A0.ravel(), '%.1f')
pr('tau_A,tau_B (reduced)', tau0.ravel(), '%.2f')
pr('Z (e), well depth (Ha), width (bohr)', np.r_[Z, V0, wid], '%.1f')
pr('Born-Mayer A (Ha), rho (bohr)', [ABM, RHO], '%.1f')
pr('k per string, plane waves per k, step h', [N, npw, h], '%g')
pr('Omega (bohr^3)', Om, '%.2f'); pr('zero-field gap on the k mesh (Ha)', gap, '%.4f')
pr('ebar (Ha/e)', eb0, '%.3f'); pr('E (au)', E, '%.6f')
pr('|E| (au), (V/m)', [np.linalg.norm(E), np.linalg.norm(E)*VPM], '%.4e')
pr('Wannier centre s (reduced)', R['s'], '%.6f')
pr('p (e)', R['p'], '%.6f'); pr('d (e)', d0, '%.6f')
pr('P (au)', P, '%.6f'); pr('D (au)', D, '%.6f')
pr('E0, U, F, ebar.d (Ha)', [R['E0'], R['U'], R['F'], eb0@d0], '%.8f')
pr('Omega E^2/8pi (Ha)', R['U']-R['E0'], '%.4e')
for at, nm in enumerate('AB'):
    pr('f0_%s (Ha/bohr)' % nm, R['f0'][at], '%.7f')
    pr('f_%s analytic (Ha/bohr)' % nm, R['f'][at], '%.7f')
    pr('f_%s FD fixed d (Ha/bohr)' % nm, ffd['d'][at], '%.7f')
    pr('f_%s FD fixed ebar (Ha/bohr)' % nm, ffd['ebar'][at], '%.7f')
pr('sum f0, -2eE (Ha/bohr)', np.r_[R['f0'].sum(0), -2*E], '%.7f')
print('stress in 1e-6 Ha/bohr^3, order xx yy zz yz xz xy')
for nm, t in (('sigma0', R['s0']), ('Maxwell', R['sM']), ('sigma', R['sig']),
              ('FD fixed d', fd['d']), ('FD fixed ebar', fd['ebar']),
              ('FD no vacuum term', fd['nv'])):
    pr(nm, np.array(vg(t))*1e6, '%.4f')
pr('sigma (GPa)', np.array(vg(R['sig']))*GPA, '%.4f')
pr('Maxwell (GPa)', np.array(vg(R['sM']))*GPA, '%.5f')
for k in ('Ecart', 'Dcart'):
    for m in range(3):
        pr('FD %s minus sigma, row %s (1e-6)' % (k, 'xyz'[m]), (fd[k]-R['sig'])[m]*1e6, '%.3f')
    pr('largest %s error (GPa)' % k, abs(fd[k]-R['sig']).max()*GPA, '%.3f')
pr('E x P (1e-6 Ha/bohr^3)', torque*1e6, '%.3f')
pr('second branch d (e)', R1['d'], '%.6f')
pr('branch 2 fixed d yy xy yx (1e-6)',
   [br['d', 1, 1]*1e6, br['d', 0, 1]*1e6, br['d', 1, 0]*1e6], '%.3f')
pr('branch 2 Dcart yy xy yx (1e-6)',
   [br['Dcart', 1, 1]*1e6, br['Dcart', 0, 1]*1e6, br['Dcart', 1, 0]*1e6], '%.3f')
pr('branch 1 Dcart yy xy yx (1e-6)',
   [fd['Dcart'][1, 1]*1e6, fd['Dcart'][0, 1]*1e6, fd['Dcart'][1, 0]*1e6], '%.3f')
pr('eps clamped-ion xx yy zz yz xz xy', vg(eps))
pr('Z*_B(mu,z) (e)', Zs)
pr('K_zz(B) d, ebar, diff, formula (Ha/bohr^2)',
   [Kzz['d'], Kzz['ebar'], Kzz['d']-Kzz['ebar'], dK], '%.6f')
pr('dd/deta_zz at fixed ebar (e)', dd_eta[:, 2, 2], '%.6f')
pr('d2/deta_zz2 d, ebar, diff, formula (Ha)',
   [czz['d'], czz['ebar'], czz['d']-czz['ebar'], dC], '%.7f')
pr('empty cell q (e), side, height (bohr)', [qv, La, Lc], '%g')
pr('empty cell sigma_zz, plate pull (Ha/bohr^3)', [svac, pull], '%.5e')
print('tests ok')
```

Running it gives:

```
a1,a2,a3 (bohr): 6.0 0.0 0.0 1.0 6.5 0.0 0.5 1.0 7.0
tau_A,tau_B (reduced): 0.00 0.00 0.00 0.50 0.45 0.60
Z (e), well depth (Ha), width (bohr): 1.0 1.0 2.0 0.8 1.2 1.0
Born-Mayer A (Ha), rho (bohr): 50.0 0.6
k per string, plane waves per k, step h: 4 70 0.0001
Omega (bohr^3): 273.00
zero-field gap on the k mesh (Ha): 0.4715
ebar (Ha/e): 0.010 -0.015 0.030
E (au): 0.001667 -0.002564 0.004533
|E| (au), (V/m): 5.4681e-03 2.8118e+09
Wannier centre s (reduced): -0.001141 0.002278 -0.002814
p (e): 0.502283 0.445443 0.605628
d (e): 0.508934 0.434709 0.619697
P (au): 0.013780 0.012824 0.015529
D (au): 0.174832 0.158590 0.199675
E0, U, F, ebar.d (Ha): -1.09604125 -1.09571647 -1.11287607 0.01715960
Omega E^2/8pi (Ha): 3.2479e-04
f0_A (Ha/bohr): 0.0001768 -0.0104121 0.0169025
f_A analytic (Ha/bohr): 0.0018435 -0.0129762 0.0214355
f_A FD fixed d (Ha/bohr): 0.0018435 -0.0129762 0.0214355
f_A FD fixed ebar (Ha/bohr): 0.0018435 -0.0129762 0.0214355
f0_B (Ha/bohr): -0.0035101 0.0155403 -0.0259685
f_B analytic (Ha/bohr): -0.0018435 0.0129762 -0.0214355
f_B FD fixed d (Ha/bohr): -0.0018435 0.0129762 -0.0214355
f_B FD fixed ebar (Ha/bohr): -0.0018435 0.0129762 -0.0214355
sum f0, -2eE (Ha/bohr): -0.0033333 0.0051282 -0.0090659 -0.0033333 0.0051282 -0.0090659
stress in 1e-6 Ha/bohr^3, order xx yy zz yz xz xy
sigma0: -132.8244 -208.5330 -270.9854 180.0554 -27.6424 110.2140
Maxwell: -0.9686 -0.6665 0.4455 -0.9249 0.6012 -0.3401
sigma: -133.7930 -209.1995 -270.5400 179.1305 -27.0412 109.8740
FD fixed d: -133.7930 -209.1995 -270.5400 179.1305 -27.0412 109.8740
FD fixed ebar: -133.7930 -209.1995 -270.5400 179.1305 -27.0412 109.8740
FD no vacuum term: -132.8244 -208.5330 -270.9854 180.0554 -27.6424 110.2140
sigma (GPa): -3.9363 -6.1549 -7.9596 5.2702 -0.7956 3.2326
Maxwell (GPa): -0.02850 -0.01961 0.01311 -0.02721 0.01769 -0.01001
FD Ecart minus sigma, row x (1e-6): -23.188 -21.034 -26.483
FD Ecart minus sigma, row y (1e-6): 35.674 32.359 40.743
FD Ecart minus sigma, row z (1e-6): -63.066 -57.207 -72.027
largest Ecart error (GPa): 2.119
FD Dcart minus sigma, row x (1e-6): 39.668 -21.034 -26.483
FD Dcart minus sigma, row y (1e-6): 35.674 95.215 40.743
FD Dcart minus sigma, row z (1e-6): -63.066 -57.207 -9.172
largest Dcart error (GPa): 2.801
E x P (1e-6 Ha/bohr^3): -97.950 36.583 56.707
second branch d (e): -0.491066 0.434709 0.619697
branch 2 fixed d yy xy yx (1e-6): -209.200 109.874 109.874
branch 2 Dcart yy xy yx (1e-6): -150.614 88.840 89.194
branch 1 Dcart yy xy yx (1e-6): -113.984 88.840 145.547
eps clamped-ion xx yy zz yz xz xy: 1.24415 1.23766 1.23662 -0.00387 0.00120 -0.00165
Z*_B(mu,z) (e): 0.00440 -0.01538 1.02134
K_zz(B) d, ebar, diff, formula (Ha/bohr^2): 0.071780 0.032946 0.038834 0.038834
dd/deta_zz at fixed ebar (e): 0.005989 0.001139 -0.026932
d2/deta_zz2 d, ebar, diff, formula (Ha): 0.5320611 0.5307022 0.0013589 0.0013589
empty cell q (e), side, height (bohr): 0.02 6 7
empty cell sigma_zz, plate pull (Ha/bohr^3): 1.93925e-06 1.93925e-06
tests ok
```
